# Heterojunction offsets from pinned metal barriers and neutrality levels

Two semiconductors, A and B, can each touch a metal, or they can touch each other. A metal contact has a barrier and the heterojunction has band offsets. This problem asks when the barriers determine the offsets, and how large the error is when the conditions are only partly met.

**Conventions.** All levels are electron energies. Semiconductor $i$ has valence edge $E_{vi}$, conduction edge $E_{ci}$, gap $G_i$ and electron affinity $\chi_i$. Its interface gap states are neutral when filled up to the neutrality level $N_i$, which lies $\phi_i$ above $E_{vi}$. Before contact, $N_i$ lies at a depth $n_i=\chi_i+G_i-\phi_i$ below the vacuum level. The barriers and offsets are

$$\Phi_{pi}=E_F-E_{vi},\qquad \Phi_{ni}=E_{ci}-E_F,$$
$$\Delta E_v=E_{vA}-E_{vB},\qquad \Delta E_c=E_{cA}-E_{cB}.$$

Edges are read beyond the interface states, with the much longer band bending caused by doping left out. The two scales separate only roughly: for the numbers of parts (e) and (f), at 1 nm from the metal in A the interface states and the doping each still shift the edge by about 10 meV. Image-force lowering is left out until part (f).

## (a) The rule

*Suppose that both metal contacts are fully pinned, $E_F=N_i$, and that the neutrality levels align at the heterojunction, $N_A=N_B$. Show that the offsets equal differences of metal barriers. Does the result survive if both metals pin at the same distance $d$ from neutrality?*

**Solution.** By definition $E_{vi}=N_i-\phi_i$. At the heterojunction, therefore,

$$\Delta E_v=(N_A-\phi_A)-(N_B-\phi_B)=\phi_B-\phi_A+(N_A-N_B). \tag{1}$$

Alignment removes the last bracket. At a fully pinned metal contact, $\Phi_{pi}=N_i-E_{vi}=\phi_i$. Hence

$$\boxed{\Delta E_v=\Phi_{pB}-\Phi_{pA}}. \tag{2}$$

The order of the labels is reversed because a larger barrier means a deeper valence edge. For the conduction edges, add the gaps and use $\Phi_{ni}=G_i-\Phi_{pi}$:

$$\Delta E_c=\Delta E_v+G_A-G_B=(G_A-\Phi_{pA})-(G_B-\Phi_{pB})=\Phi_{nA}-\Phi_{nB}. \tag{3}$$

If the metals pin at $E_F=N_i+d$, then $\Phi_{pi}=\phi_i+d$, and $d$ cancels in the difference. The metal Fermi level serves as a common reference, and its position relative to neutrality need only be the same for both semiconductors.

The argument has two separate premises, one about metal contacts and one about the heterojunction. Parts (b) and (c) examine whether the first implies the second.

## (b) Why a metal contact pins

*Let the semiconductor fill $x>0$, with the metal surface at $x=0$. Its gap states have areal density $D$ per unit energy, constant across the gap, and decay into the semiconductor over a length $\lambda$. Find the barrier for a metal of work function $W$.*

**Solution.** The volume density of gap states per unit energy is $(D/\lambda)e^{-x/\lambda}$, which integrates to $D$. Let $\psi(x)=E_F-N(x)$. The filled energy range in the gap, at temperature $T$, is

$$\int_{E_v}^{E_c}f\,dE=kT\ln\frac{1+e^{(E_F-E_v)/kT}}{1+e^{(E_F-E_c)/kT}}\simeq E_F-E_v,$$

provided $E_F$ is many $kT$ from both edges. Neutral filling takes up $\phi$ of this range, so the excess is $E_F-E_v-\phi=\psi$. The excess electron density is then $\delta n=(D/\lambda)e^{-x/\lambda}\psi$.

An electron's potential energy $V$ obeys $V''=-e^2\delta n/\varepsilon$, where $\varepsilon$ is the permittivity. The neutrality level follows $V$ while $E_F$ is constant, so $\psi''=-V''$ and

$$\psi''=\kappa^2e^{-x/\lambda}\psi,\qquad \kappa^2=\frac{e^2D}{\lambda\varepsilon}. \tag{4}$$

Let $s=ze^{-x/2\lambda}$ with $z=2\kappa\lambda$. Since $ds/dx=-s/2\lambda$,

$$\psi''=\frac{1}{4\lambda^2}\left(s^2\frac{d^2\psi}{ds^2}+s\frac{d\psi}{ds}\right),\qquad \kappa^2e^{-x/\lambda}=\frac{\kappa^2s^2}{z^2}=\frac{s^2}{4\lambda^2}.$$

Equation (4) becomes $s^2\psi_{ss}+s\psi_s-s^2\psi=0$, the modified Bessel equation of order zero. Its solutions are $I_0(s)$ and $K_0(s)$. Far from the metal $s\to0$, where $K_0\simeq-\ln s$ plus a constant grows linearly with $x$. That is a uniform field, absent here because doping is neglected on this scale. Thus $\psi=aI_0(s)$, and since $I_0(0)=1$, $a=\psi(\infty)$.

At $x=0$ the metal Fermi level is $W$ below the local vacuum level, and $N$ is $n$ below it. Hence $\psi(0)=n-W=aI_0(z)$, and

$$\Phi_p=\phi+S(n-W),\qquad S=\frac{1}{I_0(z)}. \tag{5}$$

The number $S$ is the fraction of the initial mismatch that survives screening. With no gap states $z=0$, $S=1$, and the barrier follows the work function fully. For large $z$, $I_0(z)\simeq e^z/\sqrt{2\pi z}$, so $S\to0$ and the barrier becomes $\phi$ for any metal that keeps $E_F$ inside the gap. If $n-W$ would carry $E_F$ past a band edge at the surface, the linear charge law fails.

## (c) Does the heterojunction align too?

*Put A at $x<0$ and B at $x>0$, each with the same tail of gap states as at its metal contact. Find the remaining difference $N_A-N_B$ far from the interface.*

**Solution.** Each side has the solution found in (b), now with $|x|$:

$$\psi_A=a\,I_0(z_Ae^{-|x|/2\lambda_A}),\qquad \psi_B=b\,I_0(z_Be^{-|x|/2\lambda_B}).$$

The local vacuum level is continuous at $x=0$, where $N_i$ lies $n_i$ below it. Therefore

$$a\,I_0(z_A)-b\,I_0(z_B)=n_A-n_B. \tag{6}$$

With no additional sheet charge, $\varepsilon\,d\psi/dx$ is continuous. Using $I_0'=I_1$ and $z/2\lambda=\kappa$, the slopes at the interface are $a\kappa_AI_1(z_A)$ on the left and $-b\kappa_BI_1(z_B)$ on the right. With $c_i=\varepsilon_i\kappa_iI_1(z_i)$ this condition reads

$$a\,c_A=-b\,c_B. \tag{7}$$

It also says that the electrons gained by one tail are lost by the other. Write $a=c_Bt$ and $b=-c_At$. Equation (6) gives

$$t=\frac{n_A-n_B}{c_BI_0(z_A)+c_AI_0(z_B)}.$$

Far away $N_A=E_F-a$ and $N_B=E_F-b$, so $N_A-N_B=b-a=-(c_A+c_B)t$. Replacing $I_0(z_i)$ by $1/S_i$,

$$N_A-N_B=S_h(n_B-n_A),\qquad \frac1{S_h}=\frac{c_B/S_A+c_A/S_B}{c_A+c_B}. \tag{8}$$

The inverse of $S_h$ is a weighted mean of the inverses of $S_A$ and $S_B$, so $S_h$ lies between them. If both metal contacts approach full pinning, $S_h\to0$ and the neutrality levels align. In this model the first premise of (a) then implies the second.

The implication depends on the tails being present at the heterojunction. An ideal interface may have no states at energies inside both gaps. In the extreme case of no charge transfer, $S_h=1$, and equation (1) gives

$$\Delta E_v=\phi_B-\phi_A+n_B-n_A=(\chi_B+G_B)-(\chi_A+G_A), \tag{9}$$

however well the metal contacts are pinned. Metal pinning by itself therefore does not prove the rule. At an ideal interface, alignment of the neutrality levels is a hypothesis to be justified separately.

## (d) The error at partial pinning

*Both metal contacts use the same metal. Find the error of rule (2) for finite $S_A$, $S_B$ and $S_h$, and identify cases in which it vanishes.*

**Solution.** From (1) and (8), $\Delta E_v=\phi_B-\phi_A+S_h(n_B-n_A)$. From (5),

$$\Phi_{pB}-\Phi_{pA}=\phi_B-\phi_A+S_B(n_B-W)-S_A(n_A-W).$$

Subtracting,

$$\delta=\Delta E_v-(\Phi_{pB}-\Phi_{pA})=S_h(n_B-n_A)-S_B(n_B-W)+S_A(n_A-W). \tag{10}$$

At full pinning each term vanishes. The work function then plays no part, so the two contacts may even use different metals.

The second case is $S_A=S_B=S$. Equation (8) then gives $S_h=S$, and

$$\delta=S\left[(n_B-n_A)-(n_B-W)+(n_A-W)\right]=0.$$

The rule holds at any strength of pinning, because the remaining mismatches add up just as the original ones did. This case does require the same $W$ in both contacts. With different metals, $\delta=S(W_B-W_A)$.

## (e) A numerical case

*Take the round parameters below and $W=4.5$ eV. Find the ideal offsets, then the values at partial pinning.*

| | A | B |
|---|---|---|
| $G$, $\chi$ (eV) | 1.4, 4.1 | 2.2, 3.5 |
| $\phi$ (eV) | 0.5 | 1.0 |
| $\varepsilon/\varepsilon_0$ | 13 | 10 |
| $D$ ($10^{14}$ eV$^{-1}$cm$^{-2}$) | 6 | 3 |
| $\lambda$ (nm) | 0.30 | 0.25 |

**Solution.** With full pinning and alignment,

$$\Delta E_v=1.0-0.5=0.5\ \text{eV},\qquad \Delta E_c=0.9-1.2=-0.3\ \text{eV}.$$

Semiconductor A has the higher valence edge and the lower conduction edge, so both holes and electrons have their lower-energy band edge in A.

For the stated gap states, $\kappa_A=5.276$ nm$^{-1}$ gives $z_A=2(5.276)(0.30)=3.166$ and $S_A=0.179$. Likewise $z_B=2.330$ and $S_B=0.346$. Equation (8) gives $S_h=0.282$. The depths are $n_A=5.0$ eV and $n_B=4.7$ eV, so

$$\Phi_{pA}=0.5+0.179(0.5)=0.5895\ \text{eV},$$
$$\Phi_{pB}=1.0+0.346(0.2)=1.069\ \text{eV},$$
$$\Delta E_v=0.5+0.282(-0.3)=0.415\ \text{eV}.$$

From the unrounded values, the barrier difference is 0.480 eV, which exceeds the offset by 0.064 eV, or about 15% of the offset. In (10) the three terms are $-0.0846$, $-0.0691$ and $+0.0895$ eV: the last one cancels part of the other two. The error belongs to this metal: (10) is linear in $W$ with slope $S_B-S_A=0.167$, so it passes through zero near $W=4.89$ eV, although $S_A\neq S_B$, and is $+0.036$ eV at $W=5.1$ eV.

A numerical solution of Poisson's equation, with Fermi occupations summed over the gap levels at 300 K, reproduces these values. Raising both densities $D$ by the same factor, with all else fixed, gives the approach to the ideal rule:

| Factor | $\Phi_{pB}-\Phi_{pA}$ (eV) | $\Delta E_v$ (eV) |
|---|---|---|
| 1 | 0.480 | 0.415 |
| 4 | 0.504 | 0.490 |
| 16 | 0.500 | 0.500 |

At factor 16, changing the metal on B alone to $W=5.1$ eV moves its barrier by less than 1 meV. So large a density of states serves to display the limit and is not proposed for a real contact.

The equal-$S$ case can also be seen in numbers. Give B the permittivity, $D$ and $\lambda$ of A, at factor 1. Then $\Phi_{pB}=1.036$ eV, and both the barrier difference and the offset are 0.446 eV. The rule holds although neither barrier is at its pinned value. Agreement with the rule is therefore no proof of full pinning.

## (f) The real case and the neglected effects

*The parameters are in the rough regime of GaAs (A) and AlAs (B). For n-type material with $N_d=5\times10^{16}$ cm$^{-3}$ at 300 K, estimate what the ideal rule leaves out.*

**Solution.** The depletion field follows from multiplying Poisson's equation by the field and integrating. With band bending $U$ and Boltzmann electrons,

$$\tfrac12\varepsilon F^2=N_d(U-kT),\qquad U=\Phi_n-\xi,$$

where $\xi=E_c-E_F$ in the bulk. The ideal barriers give $F=0.107$ MV/cm in A and 0.136 MV/cm in B at zero bias, below a rough breakdown scale of 0.4 MV/cm. Reverse bias raises both fields.

An electron at distance $x$ from the metal has image energy $-e^2/(16\pi\varepsilon x)$, to which the field adds $-eFx$. Their sum is greatest at $x_m^2=e/(16\pi\varepsilon F)$, where it equals $-2eFx_m$. The barrier is thus lowered by

$$2eFx_m=e\sqrt{\frac{eF}{4\pi\varepsilon}},$$

which is 34 meV in A and 44 meV in B. The difference $\Phi_{nA}-\Phi_{nB}$ changes by only 10 meV, because most of the lowering is common. This estimate measures the barrier from the linear band edge extrapolated back to $x=0$, and the gap states shift that extrapolated edge. With a far slope $\psi'=eF$, the solution of (4) is $\psi=aI_0(s)+2\lambda eF\,K_0(s)$, because $K_0(s)\to x/2\lambda-\ln(z/2)-\gamma$ far from the metal, where $\gamma=0.577$ is Euler's constant. Keeping $\psi(0)=n-W$ gives $a=S[(n-W)-2\lambda eF\,K_0(z)]$, so the extrapolated value of $\Phi_p$ changes by

$$-2\lambda eF\left[\ln\frac z2+\gamma+S\,K_0(z)\right].$$

For the gap states of part (e) this lowers the extrapolated $\Phi_p$ by 7 meV in A and 5 meV in B, and raises the extrapolated $\Phi_n$ by as much. It is a statement about the extrapolated line only: at any fixed $x>0$ the field lowers the actual conduction edge.

For tunnelling, measure $y$ from the depletion edge, so that the barrier is $e^2N_dy^2/2\varepsilon$ and its width $w$ satisfies $w^2=2\varepsilon U/(e^2N_d)$. For an electron at the bulk band edge the semiclassical exponent is

$$\frac2\hbar\int_0^w\sqrt{\frac{m e^2N_d}{\varepsilon}}\;y\,dy=\frac{U}{E_{00}},\qquad E_{00}=\frac{e\hbar}{2}\sqrt{\frac{N_d}{m\varepsilon}}.$$

This gives $E_{00}=4.5$ meV in A, with a mass of $0.067$ electron masses. In B it is between 1.3 and 2.9 meV for masses of $1.0$ and $0.2$ electron masses, the two principal values of its anisotropic valleys. All are well below $kT=25.9$ meV, so tunnelling from the bulk band edge is negligible and the current is thermally activated. Tunnelling near the top of the barrier is another matter, because the barrier is thin there. For an electron an energy $u$ below the top of a nearly linear barrier, without the image force, the exponent is $4\sqrt{2m}\,u^{3/2}/(3\hbar eF)$, which is only about 0.7 in A at $u=kT$. The image force removes this tip: it lowers the top by 34 meV, more than $kT$, and rounds it. For an electron $kT$ below the lowered top the exponent is about 1.5, still small enough that the tunnelling current in A is comparable to the current over the top, and a barrier inferred from the current can lie below the band-edge barrier used in the rule. If all donors are ionized, as assumed here, and B has three equivalent valleys, the bulk Fermi level lies $2.2\,kT$ below the conduction edge in A and $5.7\,kT$ in B, so Boltzmann statistics are fair in A and good in B.

If the two gaps shrink at rates differing by, say, 0.1 meV/K, heating by 100 K changes $G_A-G_B$ by 10 meV. This rate is illustrative and not a measured value for GaAs and AlAs. Barriers and offsets should therefore be compared at the same temperature.

The valence offset of GaAs/AlAs is roughly 0.5 eV, close to the ideal value here. Since $\phi_A$ and $\phi_B$ are round inputs, this closeness does not test the theory. The assumption most open to doubt is that the heterojunction has the same gap states as the metal contacts: a good epitaxial interface need not have them. In the extreme of no charge transfer, equation (9) gives $5.7-5.5=0.2$ eV, a shift of 0.3 eV from the ideal offset and larger than the other corrections estimated here. That extreme also omits the polarization of the filled bands, so it marks a limiting case and not a prediction. A continuum permittivity over a few tenths of a nanometre is a further rough assumption, and it affects $S_A$, $S_B$ and $S_h$ directly. The remaining values are listed in the numerical output.

## Values computed for the example and the checks

```
Rough regime: GaAs/AlAs contacts; model A/B
A: gap 1.40, affinity 4.10 eV
A: phi 0.50, depth 5.00 eV
A: relative permittivity 13.0
A: D 6.0e14 /eV/cm2, lam 0.30 nm
A: kappa 5.276 /nm, z 3.166, S 0.1790
B: gap 2.20, affinity 3.50 eV
B: phi 1.00, depth 4.70 eV
B: relative permittivity 10.0
B: D 3.0e14 /eV/cm2, lam 0.25 nm
B: kappa 4.660 /nm, z 2.330, S 0.3456
Junction S_h: 0.2821
Metal work functions: 4.50, 5.10 eV
Ideal p barriers A, B: 0.500, 1.000 eV
Ideal n barriers A, B: 0.900, 1.200 eV
Ideal valence offset: 0.500 eV
Ideal conduction offset: -0.300 eV
Solver, first metal; energies in eV
D factor | PhiA | PhiB | offset | rule error
 1 | 0.5895 | 1.0691 | 0.4154 | -0.0643
 4 | 0.5055 | 1.0099 | 0.4897 | -0.0148
16 | 0.5000 | 1.0001 | 0.4999 | -0.0002
Strong B barrier, other metal: 0.9997 eV
Equal-tail B barrier: 1.0358 eV
Equal-tail offset: 0.4463 eV
Equal-tail rule error: 0.000 meV
Offset without charge transfer: 0.200 eV
Temperature 300 K, kT 25.85 meV
Donor density 5.0e+16 /cm3
B masses: long 1.00, trans 0.20 m_e
A: DOS mass 0.067 m_e
A: bulk Ec-EF 55.9 meV = 2.16 kT
A: peak field 0.1067 MV/cm
A: image lowering 34.4 meV
A: depletion shift of pinning -6.67 meV
A: tunnel E00 4.45 meV, mass 0.067
B: DOS mass 0.711 m_e
B: bulk Ec-EF 147.6 meV = 5.71 kT
B: peak field 0.1363 MV/cm
B: image lowering 44.3 meV
B: depletion shift of pinning -5.15 meV
B: tunnel E00 2.94 meV, mass 0.200
B: tunnel E00 1.31 meV, mass 1.000
Rough breakdown field: 0.4 MV/cm
Gap-slope mismatch 0.1 meV/K, rough
Shift for 100 K: 10.0 meV
```
